# Counting ferromagnetic and linear magnetoelectric point groups: verification in Python

```python
# Result under test: of the 122 magnetic point groups, 31 leave an axial
# time-odd vector M invariant and 58 admit a linear magnetoelectric tensor
# alpha (P_i = alpha_ij H_j).
# An operation is (g, tau): g is a 3x3 orthogonal matrix, tau = -1 if time
# reversal is included.  M -> tau det(g) g M, while P -> g P.
# G(H): black-white group with spatial group G and unprimed subgroup H.
from collections import Counter
from itertools import product
import numpy as np
from scipy.constants import physical_constants

ID = np.eye(3)


def rot_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def key(g, tau):
    return tuple(np.rint(1000 * g).astype(int).ravel().tolist()) + (tau,)


def generate(generators):
    found = {key(ID, 1): (ID, 1)}
    stack = [(ID, 1)]
    while stack:
        g, t = stack.pop()
        for h, u in generators:
            new = (g @ h, t * u)
            k = key(*new)
            if k not in found:
                found[k] = new
                stack.append(new)
    return list(found.values())


def kind(op):
    g, tau = op
    return (int(round(np.trace(g))), int(round(np.linalg.det(g))), tau)


def fingerprint(ops):
    return tuple(sorted(kind(op) for op in ops))


def axial_odd(g, tau):
    return tau * np.linalg.det(g) * g


def magnetoelectric(g, tau):
    return np.kron(g, axial_odd(g, tau))


def fixed_dimension(ops, action):
    mats = [action(g, t) for g, t in ops]
    size = mats[0].shape[0]
    equations = np.vstack([m - np.eye(size) for m in mats])
    dim = size - np.linalg.matrix_rank(equations, tol=1e-8)
    average = sum(np.trace(m) for m in mats) / len(mats)
    assert abs(dim - average) < 1e-8
    return int(dim)


# ---- the 32 point groups in a standard setting
z2, z3, z4, z6 = [rot_z(2 * np.pi / n) for n in (2, 3, 4, 6)]
x2 = np.diag([1.0, -1.0, -1.0])
d3 = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
inv = -ID
point_generators = {
    "1": [], "-1": [inv], "2": [z2], "m": [-z2], "2/m": [z2, inv],
    "222": [z2, x2], "mm2": [z2, -x2], "mmm": [z2, x2, inv],
    "4": [z4], "-4": [-z4], "4/m": [z4, inv], "422": [z4, x2],
    "4mm": [z4, -x2], "-42m": [-z4, x2], "4/mmm": [z4, x2, inv],
    "3": [z3], "-3": [z3, inv], "32": [z3, x2], "3m": [z3, -x2],
    "-3m": [z3, x2, inv], "6": [z6], "-6": [-z6], "6/m": [z6, inv],
    "622": [z6, x2], "6mm": [z6, -x2], "-6m2": [-z6, -x2],
    "6/mmm": [z6, x2, inv], "23": [z2, d3], "m-3": [z2, d3, inv],
    "432": [z4, d3], "-43m": [-z4, d3], "m-3m": [z4, d3, inv]}
point = {name: generate([(g, 1) for g in gens])
         for name, gens in point_generators.items()}
point_name = {fingerprint(ops): name for name, ops in point.items()}
assert len(point_name) == 32
proper = [n for n, ops in point.items()
          if all(np.linalg.det(g) > 0 for g, _ in ops)]
centred = [n for n, ops in point.items()
           if key(inv, 1) in {key(*op) for op in ops}]
noncentred = [n for n in point if n not in centred]
mixed = [n for n in noncentred if n not in proper]

# ---- sign homomorphisms, with equivalences shown by explicit conjugation
conjugators = [g for g, _ in point["m-3m"]]
conjugators += [rot_z(k * np.pi / 12) for k in range(24)]


def conjugate(first, second):
    target = {key(*op) for op in second}
    return any({key(c @ g @ c.T, t) for g, t in first} == target
               for c in conjugators)


groups, category, colourings = {}, {}, {}
for name, gens in point_generators.items():
    colourings[name] = {}
    for signs in product((1, -1), repeat=len(gens)):
        ops = generate(list(zip(gens, signs)))
        if len(ops) != len(point[name]):
            continue  # inconsistent signs: time reversal alone was generated
        if all(t == 1 for _, t in ops):
            label, sort = name, "colourless"
        else:
            half = [op for op in ops if op[1] == 1]
            assert 2 * len(half) == len(ops)
            label = f"{name}({point_name[fingerprint(half)]})"
            sort = "black-white"
        if label in colourings[name]:
            assert conjugate(ops, colourings[name][label])
        else:
            colourings[name][label] = ops
            groups[label], category[label] = ops, sort
    grey = generate([(g, 1) for g in gens] + [(ID, -1)])
    groups[name + "1'"], category[name + "1'"] = grey, "grey"
label_of = {fingerprint(ops): label for label, ops in groups.items()}
assert len(label_of) == len(groups) == 122
sorts = Counter(category.values())
assert sorts == {"colourless": 32, "grey": 32, "black-white": 58}


# ---- independent enumeration: every subgroup of the two maximal groups
def all_subgroups(parent):
    index = {key(*op): i for i, op in enumerate(parent)}
    table = [[index[key(a @ b, t * u)] for b, u in parent]
             for a, t in parent]
    start = index[key(ID, 1)]
    known = {frozenset([start]): []}
    queue = [frozenset([start])]
    while queue:
        sub = queue.pop()
        for extra in range(len(parent)):
            if extra in sub:
                continue
            gens = known[sub] + [extra]
            found, stack = {start}, [start]
            while stack:
                row = table[stack.pop()]
                for g in gens:
                    if row[g] not in found:
                        found.add(row[g])
                        stack.append(row[g])
            new = frozenset(found)
            if new not in known:
                known[new] = gens
                queue.append(new)
    kinds = [kind(op) for op in parent]
    return [tuple(sorted(kinds[i] for i in sub)) for sub in known]


cubic_subs = all_subgroups(groups["m-3m1'"])
hex_subs = all_subgroups(groups["6/mmm1'"])
assert set(cubic_subs) | set(hex_subs) == set(label_of)

# ---- invariant spaces of all 122 groups
dim_m = {n: fixed_dimension(ops, axial_odd) for n, ops in groups.items()}
dim_a = {n: fixed_dimension(ops, magnetoelectric)
         for n, ops in groups.items()}
ferro = {n for n in groups if dim_m[n] > 0}
magel = {n for n in groups if dim_a[n] > 0}
assert len(ferro) == 31 and len(magel) == 58
assert all(category[n] != "grey" for n in ferro | magel)

# ---- ferromagnetic groups rebuilt from invariant lines
from_lines, line_counts = set(), Counter()
for name, ops in point.items():
    labels = set()
    for axis in ID:
        cosines = [axis @ g @ axis for g, _ in ops]
        if np.allclose(np.abs(cosines), 1):
            coloured = [(g, int(round(np.linalg.det(g) * c)))
                        for (g, _), c in zip(ops, cosines)]
            labels.add(label_of[fingerprint(coloured)])
    from_lines |= labels
    line_counts[name] = len(labels)
assert from_lines == ferro

# ---- magnetoelectric groups rebuilt by lifting the images (R, s)
allowed = [n for n in noncentred
           if fixed_dimension(point[n], magnetoelectric) > 0]
forbidden = [n for n in noncentred if n not in allowed]
lifted, lift_total, colour_total = set(), 0, 0
for name in allowed:
    labels = set()
    for ops in colourings[name].values():
        lift = []
        for g, chi in ops:
            s = int(round(np.linalg.det(g)))
            lift.append((chi * s * g, s * chi))
        labels.add(label_of[fingerprint(lift)])
    with_pt = lift + [(-g, -t) for g, t in lift]
    labels.add(label_of[fingerprint(with_pt)])
    n_colour = len(colourings[name]) - 1
    assert len(labels) == 2 + n_colour
    assert not labels & lifted
    lifted |= labels
    lift_total += 2 + n_colour
    colour_total += n_colour
assert lifted == magel and lift_total == len(magel)
pt_groups = [n for n in magel
             if key(inv, -1) in {key(*op) for op in groups[n]}]
assert len(pt_groups) == len(allowed)

# ---- transformation laws tested on moving charges and on placed moments
rng = np.random.default_rng(7)
charge = rng.normal(size=5)
place, speed, spin = rng.normal(size=(3, 5, 3))


def loop_moment(r, v):
    return 0.5 * (charge[:, None] * np.cross(r, v)).sum(axis=0)


for g, tau in groups["m-3m1'"] + groups["6/mmm1'"]:
    moved = loop_moment(place @ g.T, tau * speed @ g.T)
    assert np.allclose(moved, axial_odd(g, tau) @ loop_moment(place, speed))
    new_spin = spin @ axial_odd(g, tau).T
    new_a = (place @ g.T).T @ new_spin
    old_a = place.T @ spin
    rule = tau * np.linalg.det(g) * g @ old_a @ g.T
    assert np.allclose(new_a, rule)

# ---- worked example: four moments on a square
distance, moment = 4.0, 0.5
unit = np.array([[1.0, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0]])
up = np.array([0, 0, 1.0])
patterns = {
    "radial": unit,
    "vortex": np.cross(up, unit),
    "quadrupolar": unit * np.array([1, -1, 1]),
    "parallel z": np.tile(up, (4, 1)),
    "alternating z": np.outer([1, -1, 1, -1], up)}


def configuration(r, m):
    rows = np.rint(1000 * np.hstack([r, m])).astype(int)
    return {tuple(row) for row in rows.tolist()}


example_lines = []
for title, direction in patterns.items():
    r, m = distance * unit, moment * direction
    original = configuration(r, m)
    stabilizer = [(g, t) for g, t in groups["m-3m1'"]
                  if configuration(r @ g.T, m @ axial_odd(g, t).T)
                  == original]
    label = label_of[fingerprint(stabilizer)]
    net, tensor = m.sum(axis=0), r.T @ m
    p_m = sum(axial_odd(g, t) for g, t in stabilizer) / len(stabilizer)
    p_a = sum(magnetoelectric(g, t) for g, t in stabilizer)
    p_a = p_a / len(stabilizer)
    assert np.allclose(p_m @ net, net)
    assert np.allclose(p_a @ tensor.ravel(), tensor.ravel())
    assert (np.abs(net).max() > 1e-9) <= (label in ferro)
    assert (np.abs(tensor).max() > 1e-9) <= (label in magel)
    entries = [f"{'xyz'[i]}{'xyz'[j]}={tensor[i, j]:+.1f}"
               for i in range(3) for j in range(3)
               if abs(tensor[i, j]) > 1e-9]
    example_lines.append(f"{title}: {label}, Mz={net[2]:.1f}, A: "
                         + (" ".join(entries) or "zero"))

# ---- report
print("G dimM/dimAlpha | H:dimM/dimAlpha for each G(H)")
for name in point:
    parts = []
    for label in colourings[name]:
        if label != name:
            sub = label[len(name) + 1:-1]
            parts.append(f"{sub}:{dim_m[label]}/{dim_a[label]}")
    print(f"{name} {dim_m[name]}/{dim_a[name]} | " + " ".join(parts))
print("point groups: proper, with inversion, other:",
      len(proper), len(centred), len(mixed))
print("colourless, grey, black-white, total:", sorts["colourless"],
      sorts["grey"], sorts["black-white"], len(groups))
print("subgroups of m-3m1' and 6/mmm1':", len(cubic_subs), len(hex_subs))
for title, chosen in (("ferromagnetic", ferro), ("magnetoelectric", magel)):
    split = Counter(category[n] for n in chosen)
    print(f"{title}: total {len(chosen)}, colourless "
          f"{split['colourless']}, black-white {split['black-white']}")
print("both, only M, only alpha, neither:", len(ferro & magel),
      len(ferro - magel), len(magel - ferro),
      len(groups) - len(ferro | magel))
print("allowed images, their colourings, lifts:",
      len(allowed), colour_total, lift_total)
print("acentric images without invariant alpha:", " ".join(forbidden))
print("magnetoelectric groups containing -1':", len(pt_groups))
print("number of groups by dim alpha:",
      " ".join(f"{d}:{c}" for d, c in
               sorted(Counter(dim_a.values()).items())))
print("number of groups by dim M:",
      " ".join(f"{d}:{c}" for d, c in
               sorted(Counter(dim_m.values()).items())))
bohr_magneton = physical_constants["Bohr magneton"][0]
e = physical_constants["elementary charge"][0]
hbar = physical_constants["reduced Planck constant"][0]
mass = physical_constants["electron mass"][0]
in_magnetons = moment * (e * hbar / mass) / bohr_magneton
assert abs(in_magnetons - 1) < 1e-7
print(f"square: d = {distance:.1f} bohr, moment = {moment:.1f} a.u. "
      f"= {in_magnetons:.3f} Bohr magneton")
print("Mz in a.u. of moment (e hbar/m_e); A in bohr times a.u. of moment")
for line in example_lines:
    print(line)
print("checks complete")
```

Output:

```
G dimM/dimAlpha | H:dimM/dimAlpha for each G(H)
1 3/9 | 
-1 3/0 | 1:0/9
2 1/5 | 1:2/4
m 1/4 | 1:2/5
2/m 1/0 | 2:0/5 -1:2/0 m:0/4
222 0/3 | 2:1/2
mm2 0/2 | 2:1/3 m:1/2
mmm 0/0 | 222:0/3 2/m:1/0 mm2:0/2
4 1/3 | 2:0/2
-4 1/2 | 2:0/3
4/m 1/0 | 4:0/3 2/m:0/0 -4:0/2
422 0/2 | 4:1/1 222:0/1
4mm 0/1 | 4:1/2 mm2:0/1
-42m 0/1 | -4:1/1 222:0/2 mm2:0/1
4/mmm 0/0 | 422:0/2 4/m:1/0 4mm:0/1 mmm:0/0 -42m:0/1
3 1/3 | 
-3 1/0 | 3:0/3
32 0/2 | 3:1/1
3m 0/1 | 3:1/2
-3m 0/0 | 32:0/2 -3:1/0 3m:0/1
6 1/3 | 3:0/0
-6 1/0 | 3:0/3
6/m 1/0 | 6:0/3 -3:0/0 -6:0/0
622 0/2 | 6:1/1 32:0/0
6mm 0/1 | 6:1/2 3m:0/0
-6m2 0/0 | -6:1/0 3m:0/1 32:0/2
6/mmm 0/0 | 622:0/2 6/m:1/0 6mm:0/1 -3m:0/0 -6m2:0/0
23 0/1 | 
m-3 0/0 | 23:0/1
432 0/1 | 23:0/0
-43m 0/0 | 23:0/1
m-3m 0/0 | 432:0/1 m-3:0/0 -43m:0/0
point groups: proper, with inversion, other: 11 11 10
colourless, grey, black-white, total: 32 32 58 122
subgroups of m-3m1' and 6/mmm1': 420 236
ferromagnetic: total 31, colourless 13, black-white 18
magnetoelectric: total 58, colourless 18, black-white 40
both, only M, only alpha, neither: 19 12 39 52
allowed images, their colourings, lifts: 18 22 58
acentric images without invariant alpha: -6 -6m2 -43m
magnetoelectric groups containing -1': 18
number of groups by dim alpha: 0:64 1:21 2:18 3:11 4:3 5:3 9:2
number of groups by dim M: 0:91 1:26 2:3 3:2
square: d = 4.0 bohr, moment = 0.5 a.u. = 1.000 Bohr magneton
Mz in a.u. of moment (e hbar/m_e); A in bohr times a.u. of moment
radial: 4/mmm(422), Mz=0.0, A: xx=+4.0 yy=+4.0
vortex: 4/mmm(4mm), Mz=0.0, A: xy=+4.0 yx=-4.0
quadrupolar: 4/mmm(-42m), Mz=0.0, A: xx=+4.0 yy=-4.0
parallel z: 4/mmm(4/m), Mz=2.0, A: zero
alternating z: 4/mmm(mmm), Mz=0.0, A: zero
checks complete
```
